# Derivative coupling and diagonal correction at a linear conical intersection: a numerical check

```python
"""
Linear conical intersection of two electronic states, atomic units (hbar = 1).

Electronic matrix in a fixed basis, nuclear coordinates x, y of equal mass M:
    H = t*x*1 + a*x*sigma_z + b*y*sigma_x      (circular cone: a = b = k)
Results under test for the circular cone, rho = distance from the apex:
    coupling F = <lower|grad upper> = e_phi/(2 rho)
    loop integral of F = pi around the apex, 0 if the apex is outside
    diagonal correction <grad n|grad n>/(2M) = 1/(8 M rho^2)
    its area integral over eps < rho < R = (pi/(4M)) ln(R/eps), divergent
Also tested: elliptical and tilted cones, cancellation of the divergence in
the two-state kinetic energy, and the one-surface exponent at the apex.
Eigenvectors come from numerical diagonalization, gradients from differences.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import exp1

HARTREE_IN_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
k = 0.1          # slope, hartree/bohr
M = 10000.0      # nuclear mass, electron masses
w = 0.2          # packet width, bohr
circular = (k, k, 0.0)            # (a, b, t)
elliptical = (2 * k, k, 0.5 * k)  # tilted elliptical cone


def electronic_matrix(x, y, cone):
    a, b, t = cone
    return np.array([[t * x + a * x, b * y], [b * y, t * x - a * x]])


def adiabatic_pair(x, y, cone):
    """Upper and lower eigenvectors as a right-handed pair, and the gap."""
    energies, vectors = np.linalg.eigh(electronic_matrix(x, y, cone))
    lower, upper = vectors[:, 0], vectors[:, 1]
    if upper[0] * lower[1] - upper[1] * lower[0] < 0:
        lower = -lower
    return upper, lower, energies[1] - energies[0]


def eigenvector_gradients(x, y, cone):
    """Vectors at (x, y) and their gradients, rows = x and y directions."""
    upper, lower, _ = adiabatic_pair(x, y, cone)
    h = 1e-4 * np.hypot(x, y)
    grad_upper, grad_lower = np.zeros((2, 2)), np.zeros((2, 2))
    for row, (dx, dy) in enumerate([(h, 0.0), (0.0, h)]):
        for sign in (1, -1):
            u, l, _ = adiabatic_pair(x + sign * dx, y + sign * dy, cone)
            u = u * np.sign(u @ upper)
            l = l * np.sign(l @ lower)
            grad_upper[row] += sign * u / (2 * h)
            grad_lower[row] += sign * l / (2 * h)
    return upper, lower, grad_upper, grad_lower


def coupling(x, y, cone):
    _, lower, grad_upper, _ = eigenvector_gradients(x, y, cone)
    return grad_upper @ lower


def corrections(x, y, cone):
    """Diagonal corrections of the upper and the lower surface."""
    _, _, gu, gl = eigenvector_gradients(x, y, cone)
    return np.sum(gu**2) / (2 * M), np.sum(gl**2) / (2 * M)


# Coupling and diagonal correction at general points, several cones
for cone in (circular, (k, k, 0.5 * k), elliptical):
    a, b, t = cone
    for rho, phi in [(0.5, 0.4), (0.1, 2.0), (0.01, 4.4), (0.3, 5.9)]:
        x, y = rho * np.cos(phi), rho * np.sin(phi)
        F = coupling(x, y, cone)
        shape = a * b / (a**2 * np.cos(phi)**2 + b**2 * np.sin(phi)**2)
        expected = shape / (2 * rho) * np.array([-np.sin(phi), np.cos(phi)])
        assert np.allclose(F, expected, rtol=0, atol=1e-6 / rho)
        upper, lower, gap = adiabatic_pair(x, y, cone)
        slopes = [electronic_matrix(1, 0, cone), electronic_matrix(0, 1, cone)]
        from_slopes = np.array([lower @ s @ upper for s in slopes]) / gap
        assert np.allclose(F, from_slopes, rtol=0, atol=1e-6 / rho)
        for value in corrections(x, y, cone):
            assert abs(value * 8 * M * rho**2 / shape**2 - 1) < 1e-5


def loop_integral(centre, radius, cone, n=400):
    """Counterclockwise integral of F, and sign of the transported vector."""
    total = 0.0
    start = adiabatic_pair(centre[0] + radius, centre[1], cone)[0]
    carried = start
    for j in range(1, n + 1):
        angle = 2 * np.pi * j / n
        x = centre[0] + radius * np.cos(angle)
        y = centre[1] + radius * np.sin(angle)
        tangent = radius * np.array([-np.sin(angle), np.cos(angle)])
        total += coupling(x, y, cone) @ tangent * 2 * np.pi / n
        u = adiabatic_pair(x, y, cone)[0]
        carried = u * np.sign(u @ carried)
    return total, carried @ start


inside, outside, loop_radius = (0.3, 0.2), (1.5, 0.0), 0.8
loops = {}
for name, cone in (("circular", circular), ("elliptical", elliptical)):
    loops[name, "inside"] = loop_integral(inside, loop_radius, cone)
    loops[name, "outside"] = loop_integral(outside, loop_radius, cone)
    assert abs(loops[name, "inside"][0] - np.pi) < 1e-6
    assert abs(loops[name, "outside"][0]) < 1e-6
    assert abs(loops[name, "inside"][1] + 1) < 1e-8
    assert abs(loops[name, "outside"][1] - 1) < 1e-8


def log_polar_grid(eps, R, n_rho, n_phi):
    """Points and area weights for eps < rho < R."""
    nodes, weights = np.polynomial.legendre.leggauss(n_rho)
    length = np.log(R / eps)
    for node, weight in zip(nodes, weights):
        rho = eps * np.exp(length * (node + 1) / 2)
        for phi in 2 * np.pi * (np.arange(n_phi) + 0.3) / n_phi:
            area = weight * length / 2 * rho**2 * 2 * np.pi / n_phi
            yield rho * np.cos(phi), rho * np.sin(phi), area


def annulus_integral(eps, R, cone):
    return sum(area * corrections(x, y, cone)[1]
               for x, y, area in log_polar_grid(eps, R, 8, 48))


R_outer = 1.0
annuli = {}
for eps in (1e-1, 1e-2, 1e-3):
    annuli[eps] = annulus_integral(eps, R_outer, circular)
    law = np.pi / (4 * M) * np.log(R_outer / eps)
    assert abs(annuli[eps] / law - 1) < 1e-5
a, b, _ = elliptical
ellipse_factor = annulus_integral(1e-2, R_outer, elliptical) / annuli[1e-2]
assert abs(ellipse_factor - (a**2 + b**2) / (2 * a * b)) < 1e-5


def packet_terms(eps):
    """Kinetic terms outside eps of a Gaussian packet on one fixed state."""
    amplitude = diagonal = cross = 0.0
    for x, y, area in log_polar_grid(eps, 6 * w, 80, 8):
        g = np.exp(-(x * x + y * y) / (2 * w**2)) / (np.sqrt(np.pi) * w)
        grad_g = -np.array([x, y]) * g / w**2
        u, l, gu, gl = eigenvector_gradients(x, y, circular)
        F = gu @ l
        chi_u, chi_l = u[0] * g, l[0] * g
        grad_u = gu[:, 0] * g + u[0] * grad_g
        grad_l = gl[:, 0] * g + l[0] * grad_g
        factor = area / (2 * M)
        amplitude += factor * (grad_u @ grad_u + grad_l @ grad_l)
        diagonal += factor * (chi_u**2 * np.sum(gu**2)
                              + chi_l**2 * np.sum(gl**2))
        cross += factor * 2 * (chi_u * (F @ grad_l) - chi_l * (F @ grad_u))
    return amplitude, diagonal, cross


packet = {}
full_kinetic = 1 / (2 * M * w**2)
for eps in (1e-2, 1e-3, 1e-4):
    A, D, C = packet[eps] = packet_terms(eps)
    q = eps**2 / w**2
    fixed_basis_energy = full_kinetic * (1 + q) * np.exp(-q)
    assert abs(D / (exp1(q) / (8 * M * w**2)) - 1) < 1e-5
    assert abs((A + D + C) / fixed_basis_energy - 1) < 1e-5
    assert abs(C / D + 2) < 1e-5
decade_growth = packet[1e-4][1] - packet[1e-3][1]
assert abs(decade_growth / (np.log(10) / (4 * M * w**2)) - 1) < 1e-4

# One surface with the correction and a sign change per turn: apex exponent
r, s, mass = sp.symbols("r s mass", positive=True)
angle = sp.symbols("angle", real=True)
f = r**s * sp.cos(angle / 2)
laplacian = sp.diff(f, r, 2) + sp.diff(f, r) / r + sp.diff(f, angle, 2) / r**2
residual = sp.simplify((-laplacian / (2 * mass) + f / (8 * mass * r**2))
                       * r**2 * mass / f)
exponents = sp.solve(residual, s)
assert len(exponents) == 1
assert sp.simplify(exponents[0] - 1 / sp.sqrt(2)) == 0
apex_integral = sp.integrate(r**(2 * exponents[0] - 1), (r, 0, 1))
assert apex_integral.is_finite and abs(float(apex_integral) - 0.5**0.5) < 1e-12


def correction_minus_gap(rho):
    return (corrections(rho, 0.0, circular)[1]
            - adiabatic_pair(rho, 0.0, circular)[2])


crossover = brentq(correction_minus_gap, 1e-3, 1.0, xtol=1e-12)
assert abs(crossover / (16 * M * k)**(-1 / 3) - 1) < 1e-6

print(f"slope k = {k} hartree/bohr")
print(f"mass M = {M:.0f} electron masses")
print(f"packet width w = {w} bohr")
print("rho (bohr), coupling (1/bohr), gap (hartree), correction (hartree)")
for rho in (0.5, 0.1, 0.05, 0.01):
    F = np.linalg.norm(coupling(rho, 0.0, circular))
    gap = adiabatic_pair(rho, 0.0, circular)[2]
    D = corrections(rho, 0.0, circular)[1]
    print(f"  {rho:5.2f}  {F:8.4f}  {gap:8.4f}  {D:.4e}")
D = corrections(0.1, 0.0, circular)[1]
print(f"correction at 0.1 bohr = {D * HARTREE_IN_MEV:.2f} meV")
print(f"radius where correction equals gap = {crossover:.5f} bohr")
print(f"loop radius = {loop_radius} bohr")
print(f"loop centres (bohr): apex inside {inside}, apex outside {outside}")
print(f"elliptical cone: a = {a} , b = {b} , tilt = {elliptical[2]} hartree/bohr")
for (name, place), (value, sign) in loops.items():
    print(f"loop integral, {name}, apex {place} = {abs(value):.6f} rad, "
          f"vector sign {sign:+.0f}")
Fx = np.linalg.norm(coupling(0.1, 0.0, elliptical))
Fy = np.linalg.norm(coupling(0.0, 0.1, elliptical))
print(f"elliptical coupling at 0.1 bohr on x axis = {Fx:.4f} 1/bohr")
print(f"elliptical coupling at 0.1 bohr on y axis = {Fy:.4f} 1/bohr")
print(f"annulus outer radius R = {R_outer} bohr")
for eps, value in annuli.items():
    print(f"annulus integral, eps = {eps:g} bohr: {value:.4e} hartree bohr^2")
print(f"elliptical/circular annulus ratio = {ellipse_factor:.4f} (no unit)")
print("packet: eps (bohr), amplitude, diagonal, cross, sum (hartree)")
for eps, (A, D, C) in packet.items():
    print(f"  {eps:g}  {A:.4e}  {D:.4e}  {C:.4e}  {A + D + C:.4e}")
print(f"diagonal term growth per decade of eps = {decade_growth:.4e} hartree")
print(f"full packet kinetic energy = {full_kinetic:.4e} hartree")
print(f"one-surface apex exponent = {float(exponents[0]):.4f} (no unit)")
print("all good")
```

Running it gives:

```
slope k = 0.1 hartree/bohr
mass M = 10000 electron masses
packet width w = 0.2 bohr
rho (bohr), coupling (1/bohr), gap (hartree), correction (hartree)
   0.50    1.0000    0.1000  5.0000e-05
   0.10    5.0000    0.0200  1.2500e-03
   0.05   10.0000    0.0100  5.0000e-03
   0.01   50.0000    0.0020  1.2500e-01
correction at 0.1 bohr = 34.01 meV
radius where correction equals gap = 0.03969 bohr
loop radius = 0.8 bohr
loop centres (bohr): apex inside (0.3, 0.2), apex outside (1.5, 0.0)
elliptical cone: a = 0.2 , b = 0.1 , tilt = 0.05 hartree/bohr
loop integral, circular, apex inside = 3.141593 rad, vector sign -1
loop integral, circular, apex outside = 0.000000 rad, vector sign +1
loop integral, elliptical, apex inside = 3.141593 rad, vector sign -1
loop integral, elliptical, apex outside = 0.000000 rad, vector sign +1
elliptical coupling at 0.1 bohr on x axis = 2.5000 1/bohr
elliptical coupling at 0.1 bohr on y axis = 10.0000 1/bohr
annulus outer radius R = 1.0 bohr
annulus integral, eps = 0.1 bohr: 1.8084e-04 hartree bohr^2
annulus integral, eps = 0.01 bohr: 3.6169e-04 hartree bohr^2
annulus integral, eps = 0.001 bohr: 5.4253e-04 hartree bohr^2
elliptical/circular annulus ratio = 1.2500 (no unit)
packet: eps (bohr), amplitude, diagonal, cross, sum (hartree)
  0.01  2.9427e-03  1.6927e-03  -3.3855e-03  1.2500e-03
  0.001  4.3811e-03  3.1311e-03  -6.2622e-03  1.2500e-03
  0.0001  5.8202e-03  4.5702e-03  -9.1404e-03  1.2500e-03
diagonal term growth per decade of eps = 1.4391e-03 hartree
full packet kinetic energy = 1.2500e-03 hartree
one-surface apex exponent = 0.7071 (no unit)
all good
```
